# Conserved Charge Offset and Stability of an Inductor–Capacitor–Memristor Loop: a program that tests the result

```python
"""
Result under test: a source-free series loop of inductor L, capacitor C and
charge-controlled memristor M(q_m) conserves offset = q_m - x (x: capacitor
charge, i: current) and obeys  L x'' + M(x + offset) x' + x/C = 0.
The equilibrium x = i = 0 is stable at fixed offset if M(offset) > 0.
Example: M(q) = -a + b q^2, an active (powered) memristor emulator.
Coherent units: nC, us, mA, V, kOhm, mH, nF, nJ.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

L = 10.0                    # mH
C = 100.0                   # nF
a = 0.100                   # kOhm
q_crit = 100.0              # nC, charge at which M vanishes
b = a / q_crit**2           # kOhm/nC^2
q_stable, q_unstable = 150.0, 50.0
impedance = np.sqrt(L / C)
omega0 = 1 / np.sqrt(L * C)


def memristance(q):
    return -a + b * q**2


def circuit(t, s, mem=memristance, leak_rate=0.0, drift=0.0):
    """Kirchhoff equations for capacitor charge, current, memristor charge."""
    x, i, qm = s
    return [i, -(mem(qm) * i + x / C) / L, i - leak_rate * qm - drift]


def run(field, start, t_end, **options):
    sol = solve_ivp(field, (0, t_end), start, method="DOP853",
                    rtol=1e-10, atol=1e-13, **options)
    assert sol.success
    return sol


def energy(x, i):
    return L * i**2 / 2 + x**2 / (2 * C)


# Reduction: original circuit against the Lienard plane
def integral_of_m(x, offset):
    return -a * x + b * ((offset + x)**3 - offset**3) / 3


def lienard(t, s):
    x, y = s
    return [(y - integral_of_m(x, q_stable)) / L, -x / C]


times = np.linspace(0, 1000, 1001)
x_start = 40.0
full = run(circuit, [x_start, 0, q_stable + x_start], 1000, t_eval=times)
plane = run(lienard, [x_start, integral_of_m(x_start, q_stable)], 1000,
            t_eval=times)
i_plane = (plane.y[1] - integral_of_m(plane.y[0], q_stable)) / L
diff_x = np.max(np.abs(full.y[0] - plane.y[0]))
diff_i = np.max(np.abs(full.y[1] - i_plane))
assert diff_x < 1e-6 and diff_i < 1e-7


# Linearization: finite-difference Jacobian against the quadratic roots
def eigenvalues(offset, mem=memristance):
    point, h = np.array([0.0, 0.0, offset]), 1e-3
    columns = []
    for k in range(3):
        step = np.zeros(3)
        step[k] = h
        up = np.array(circuit(0, point + step, mem))
        down = np.array(circuit(0, point - step, mem))
        columns.append((up - down) / (2 * h))
    return np.linalg.eigvals(np.array(columns).T)


for offset in (q_unstable, q_stable, 300.0):
    half = memristance(offset) / (2 * L)
    root = np.sqrt(complex(half**2 - omega0**2))
    for expected in (0, -half + root, -half - root):
        assert np.min(np.abs(eigenvalues(offset) - expected)) < 1e-8


# Ring-down or growth measured from successive maxima of x
def current_zero(t, s):
    return s[1]


current_zero.direction = -1


def measured_rate_and_period(offset):
    sol = run(circuit, [0, 1e-4, offset], 1000, events=current_zero)
    t_max, x_max = sol.t_events[0], sol.y_events[0][:, 0]
    span = t_max[-1] - t_max[0]
    return np.log(x_max[0] / x_max[-1]) / span, span / (len(t_max) - 1)


ring = {}
for offset in (q_stable, q_unstable):
    rate, period = measured_rate_and_period(offset)
    half = memristance(offset) / (2 * L)
    assert abs(rate / half - 1) < 1e-3
    assert abs(period * np.sqrt(omega0**2 - half**2) / (2 * np.pi) - 1) < 1e-3
    ring[offset] = (rate, half, period)

# Nonlinear energy bound inside the strip where M is positive
strip = q_stable - q_crit
basin_energy = strip**2 / (2 * C)
start_energy = x_start**2 / (2 * C)
m_values = memristance(q_stable + np.linspace(-x_start, x_start, 2001))
m_low, m_high = m_values.min(), m_values.max()
assert m_low > 0 and x_start < strip
eps = m_low / (2 * L + m_high**2 * C)
eta = eps * np.sqrt(L * C)


def lyapunov(x, i):
    return energy(x, i) + eps * L * x * i


radius, angle = np.meshgrid(np.linspace(0, x_start, 61),
                            np.linspace(0, 2 * np.pi, 181))
xg, ig = radius * np.cos(angle), radius * omega0 * np.sin(angle)
dx, di, _ = circuit(0, [xg, ig, q_stable + xg])
h = 1e-2
slope = (lyapunov(xg + h * dx, ig + h * di)
         - lyapunov(xg - h * dx, ig - h * di)) / (2 * h)
assert np.max(slope + eps * energy(xg, ig)) < 1e-10
t_bound = np.linspace(0, 2000, 1001)
prefactor = (1 + eta) / (1 - eta)
bound = start_energy * prefactor * np.exp(-eps * t_bound / (1 + eta))
largest_final = 0.0
for phase in np.arange(12) * np.pi / 6:
    x0, i0 = x_start * np.cos(phase), x_start * omega0 * np.sin(phase)
    sol = run(circuit, [x0, i0, q_stable + x0], 2000, t_eval=t_bound)
    w = energy(sol.y[0], sol.y[1])
    assert np.all(w <= bound) and np.all(np.diff(w) < 1e-8)
    largest_final = max(largest_final, w[-1])
assert largest_final < 1e-6 * start_energy

# A changed offset settles at a neighbouring equilibrium
shift = 5.0
sol = run(circuit, [10, 0, q_stable + 10 + shift], 4000)
settled = sol.y[2, -1]
assert abs(settled - q_stable - shift) < 1e-5
assert energy(sol.y[0, -1], sol.y[1, -1]) < 1e-12


# Oscillation for negative M(offset); strength multiplies all of M
def cycle(strength, t_end):
    def mem(q):
        return strength * memristance(q)
    grid = np.linspace(t_end - 1000, t_end, 4001)
    sol = run(lambda t, s: circuit(t, s, mem), [20, 0, q_unstable + 20],
              t_end, t_eval=grid)
    x, i, qm = sol.y
    return np.ptp(x) / 2, np.max(np.abs(i)), np.max(np.abs(mem(qm) * i))


amp_formula = 2 * np.sqrt(q_crit**2 - q_unstable**2)
amp_full, i_peak, v_peak = cycle(1.0, 10000)
amp_weak, _, _ = cycle(0.1, 60000)
assert abs(amp_weak / amp_formula - 1) < 0.01
assert abs(amp_full / amp_formula - 1) < 0.10  # neglected second order

# M(offset) = 0 does not decide: opposite curvatures, opposite outcomes
undecided = {}
for sign in (1, -1):
    sol = run(lambda t, s: circuit(t, s, lambda q: sign * b * q**2),
              [50, 0, 50], 800)
    undecided[sign] = energy(sol.y[0, -1], sol.y[1, -1]) / energy(50, 0)
assert undecided[1] < 0.9 and undecided[-1] > 1.1


# Leakage and input offset of the emulator's integrator destroy conservation
def crossing_time(tau, drift):
    return tau * np.log((q_stable + drift * tau) / (q_crit + drift * tau))


tau_test, drift_test = 5000.0, 0.01
t_leak = np.linspace(0, 2500, 2501)
sol = run(lambda t, s: circuit(t, s, memristance, 1 / tau_test, drift_test),
          [1e-3, 0, q_stable + 1e-3], 2500, t_eval=t_leak)
t_turn = t_leak[np.argmin(energy(sol.y[0], sol.y[1]))]
t_test = crossing_time(tau_test, drift_test)
assert abs(t_turn - t_test) < 5
tau_real = 1e6                         # us
v_offset, r_sense = 5e-6, 0.100        # V, kOhm
drift_real = v_offset / r_sense        # mA
t_survive = crossing_time(tau_real, drift_real)

# Winding resistance: threshold located from the Jacobian
r_wind = 0.020                         # kOhm


def ringing_real_part(offset):
    ev = eigenvalues(offset, lambda q: memristance(q) + r_wind)
    return ev[np.argmax(np.abs(ev))].real


q_wind = brentq(ringing_real_part, 60, 140)
assert abs(q_wind - np.sqrt((a - r_wind) / b)) < 1e-5

# Single-pole bandwidth of the emulated voltage
bandwidth = 1.0                        # MHz
lag = 1 / (2 * np.pi * bandwidth)      # us
m_stable = memristance(q_stable)
roots = np.roots([L * lag, L, lag / C + m_stable, 1 / C])
damp_lag = -roots[np.argmax(roots.imag)].real
lag_change = damp_lag / ring[q_stable][1] - 1
assert abs(lag_change) < 0.02

print(f"Inductance L = {L:.1f} mH; capacitance C = {C:.1f} nF")
print(f"a = {a*1e3:.1f} Ohm; b = {b*1e3:.4f} Ohm/nC^2")
print(f"Threshold charge q_c = {q_crit:.1f} nC")
print(f"sqrt(L/C) = {impedance*1e3:.1f} Ohm")
print(f"Undamped frequency = {omega0/(2*np.pi)*1e3:.3f} kHz")
print(f"Lienard vs circuit, largest charge difference = {diff_x:.1e} nC")
print(f"Lienard vs circuit, largest current difference = {diff_i:.1e} mA")
for offset in (q_stable, q_unstable):
    rate, half, period = ring[offset]
    print(f"Offset q_0 = {offset:.1f} nC: M = "
          f"{memristance(offset)*1e3:.1f} Ohm")
    print(f"  decay rate M/(2L) = {half*1e6:.1f} 1/s")
    print(f"  decay rate measured = {rate*1e6:.1f} 1/s")
    print(f"  period measured = {period:.2f} us")
print(f"Half-width of positive-M strip r = {strip:.1f} nC")
print(f"Guaranteed basin energy = {basin_energy:.2f} nJ")
print(f"Bound test: start radius = {x_start:.1f} nC, "
      f"energy = {start_energy:.2f} nJ")
print(f"  least, greatest M = {m_low*1e3:.1f}, {m_high*1e3:.1f} Ohm")
print(f"  epsilon = {eps*1e6:.1f} 1/s; eta = {eta:.4f} (no unit)")
print(f"  bound on energy at 2000 us = {bound[-1]:.3f} nJ")
print(f"  largest computed energy there = {largest_final:.1e} nJ")
print(f"Offset shifted by {shift:.1f} nC: settled memristor charge = "
      f"{settled:.3f} nC")
print(f"Cycle at q_0 = {q_unstable:.1f} nC, amplitude formula = "
      f"{amp_formula:.2f} nC")
print(f"  computed amplitude, full M = {amp_full:.2f} nC")
print(f"  computed amplitude, 0.1 M = {amp_weak:.2f} nC")
print(f"  peak current = {i_peak:.2f} mA")
print(f"  peak memristor voltage = {v_peak:.2f} V")
print(f"M = +b x^2: energy ratio after 800 us = {undecided[1]:.3f}")
print(f"M = -b x^2: energy ratio after 800 us = {undecided[-1]:.3f}")
print(f"Leak test: tau = {tau_test/1e3:.1f} ms, "
      f"drift = {drift_test*1e3:.1f} uA")
print(f"  crossing time formula = {t_test:.1f} us")
print(f"  computed energy minimum at = {t_turn:.1f} us")
print(f"Emulator leak time = {tau_real/1e6:.1f} s")
print(f"Input offset = {v_offset*1e6:.1f} uV; "
      f"sense resistor = {r_sense*1e3:.0f} Ohm")
print(f"  equivalent drift current = {drift_real*1e6:.1f} nA")
print(f"  time until M changes sign = {t_survive/1e6:.3f} s")
print(f"Winding resistance = {r_wind*1e3:.1f} Ohm: threshold = "
      f"{q_wind:.2f} nC")
print(f"Emulator bandwidth = {bandwidth:.1f} MHz: damping change = "
      f"{lag_change*100:.2f} %")
print("all tests passed")
```

Output:

```
Inductance L = 10.0 mH; capacitance C = 100.0 nF
a = 100.0 Ohm; b = 0.0100 Ohm/nC^2
Threshold charge q_c = 100.0 nC
sqrt(L/C) = 316.2 Ohm
Undamped frequency = 5.033 kHz
Lienard vs circuit, largest charge difference = 1.3e-08 nC
Lienard vs circuit, largest current difference = 3.6e-10 mA
Offset q_0 = 150.0 nC: M = 125.0 Ohm
  decay rate M/(2L) = 6250.0 1/s
  decay rate measured = 6250.0 1/s
  period measured = 202.69 us
Offset q_0 = 50.0 nC: M = -75.0 Ohm
  decay rate M/(2L) = -3750.0 1/s
  decay rate measured = -3750.0 1/s
  period measured = 200.10 us
Half-width of positive-M strip r = 50.0 nC
Guaranteed basin energy = 12.50 nJ
Bound test: start radius = 40.0 nC, energy = 8.00 nJ
  least, greatest M = 21.0, 261.0 Ohm
  epsilon = 783.2 1/s; eta = 0.0248 (no unit)
  bound on energy at 2000 us = 1.823 nJ
  largest computed energy there = 1.7e-10 nJ
Offset shifted by 5.0 nC: settled memristor charge = 155.000 nC
Cycle at q_0 = 50.0 nC, amplitude formula = 173.21 nC
  computed amplitude, full M = 175.55 nC
  computed amplitude, 0.1 M = 173.23 nC
  peak current = 6.72 mA
  peak memristor voltage = 1.04 V
M = +b x^2: energy ratio after 800 us = 0.668
M = -b x^2: energy ratio after 800 us = 1.990
Leak test: tau = 5.0 ms, drift = 10.0 uA
  crossing time formula = 1438.4 us
  computed energy minimum at = 1438.0 us
Emulator leak time = 1.0 s
Input offset = 5.0 uV; sense resistor = 100 Ohm
  equivalent drift current = 50.0 nA
  time until M changes sign = 0.288 s
Winding resistance = 20.0 Ohm: threshold = 89.44 nC
Emulator bandwidth = 1.0 MHz: damping change = 0.20 %
all tests passed
```
